# The Effective Landé Factor and the Weak-Field Law for Stokes V: test program

```python
"""Effective Lande factor and the weak-field law for Stokes V.

Result under test, for a line between (J_l, g_l) and (J_u, g_u):
  g_eff = (g_u+g_l)/2 + (g_u-g_l)*(J_u(J_u+1)-J_l(J_l+1))/4
  V = -g_eff * dlam_B * cos(gamma) * dI/dlam,
  dlam_B = lam0^2 B/(4 pi c) in atomic units.
q = M_u-M_l; x = g_u M_u-g_l M_l is a component's energy shift
in units of the Zeeman energy mu_B B. gamma is the angle from the
propagation direction to the field. V is clockwise minus
counterclockwise intensity, seen by an observer facing the source.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import wofz
from sympy.physics.wigner import wigner_3j


def effective_lande(ju, jl, gu, gl):
    return (gu + gl) / 2 + (gu - gl) * (ju*(ju+1) - jl*(jl+1)) / 4


# Exact strength sums, with symbolic Lande factors.
gu_sym, gl_sym = sp.symbols("g_u g_l")
pair_count = 0
for twice_jl in range(0, 7):
    for twice_ju in (twice_jl - 2, twice_jl, twice_jl + 2):
        if twice_ju < 0 or twice_ju + twice_jl < 2:
            continue
        jl, ju = sp.Rational(twice_jl, 2), sp.Rational(twice_ju, 2)
        pair_count += 1
        for q in (-1, 0, 1):
            total, centroid = sp.Integer(0), sp.Integer(0)
            for k in range(twice_jl + 1):
                ml = -jl + k
                mu = ml + q
                if abs(mu) > ju:
                    continue
                weight = 3 * wigner_3j(ju, 1, jl, -mu, q, ml)**2
                total += weight
                centroid += weight * (gu_sym * mu - gl_sym * ml)
            expected = q * effective_lande(ju, jl, gu_sym, gl_sym)
            assert sp.simplify(total - 1) == 0
            assert sp.expand(centroid - expected) == 0


def spherical_vectors(angle):
    """Unit vectors e_q about a field tilted from z in the xz plane."""
    field = np.array([np.sin(angle), 0, np.cos(angle)], complex)
    across = np.array([np.cos(angle), 0, -np.sin(angle)], complex)
    y_axis = np.array([0, 1, 0], complex)
    return {1: -(across + 1j * y_axis) / np.sqrt(2), 0: field,
            -1: (across - 1j * y_axis) / np.sqrt(2)}


# Triplet P to triplet S: diagonalization in a Cartesian basis.
# Spin-orbit constant is 1; tiny_field is the Zeeman energy.
generators = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    generators[k, i, j] = -1j
    generators[k, j, i] = 1j
unit3 = np.eye(3)
tiny_field = 1e-6
spin_orbit = sum(np.kron(m, m) for m in generators)
zeeman = np.kron(generators[2], unit3) + 2*np.kron(unit3, generators[2])
lower_e, lower_v = np.linalg.eigh(spin_orbit + tiny_field * zeeman)
upper_e, upper_v = np.linalg.eigh(2 * tiny_field * generators[2])
level_start = {0: 0, 1: 1, 2: 4}
level_energy = {0: -2.0, 1: -1.0, 2: 1.0}


def line_components(jl):
    """List of (q, M_l, M_u, x, strength), unit strength for each q."""
    result = []
    for q, vector in spherical_vectors(0.0).items():
        dipole = np.kron(vector[None, :], unit3)
        found = []
        for a in range(2 * jl + 1):
            n = level_start[jl] + a
            for b in range(3):
                amp = upper_v[:, b].conj() @ dipole @ lower_v[:, n]
                shift = upper_e[b] - (lower_e[n] - level_energy[jl])
                if abs(amp)**2 > 1e-8:
                    found.append((q, a - jl, b - 1,
                                  shift / tiny_field, abs(amp)**2))
        total = sum(c[4] for c in found)
        assert abs(total - (2 * jl + 1) / 3) < 1e-4
        result += [c[:4] + (c[4] / total,) for c in found]
    return result


def centroid_of(components, q):
    return sum(c[3] * c[4] for c in components if c[0] == q)


g_lower = (lower_e[8] - lower_e[4]) / (4 * tiny_field)
g_upper = (upper_e[2] - upper_e[0]) / (2 * tiny_field)
diagonal_g = {}
for jl in (0, 1, 2):
    comps = line_components(jl)
    formula = effective_lande(1, jl, g_upper, g_lower)
    for q in (-1, 0, 1):
        assert abs(centroid_of(comps, q) - q * formula) < 1e-4
    diagonal_g[jl] = centroid_of(comps, 1)
components = line_components(2)
sigma_plus = [c for c in components if c[0] == 1]
assert len(sigma_plus) == 3
assert all(c[2] - c[1] == c[0] for c in components)
g_eff = effective_lande(1, 2, g_upper, g_lower)

# Line and model atmosphere; all wavelengths in angstrom.
line_wavelength = 6000.0
doppler_width = 0.05
damping = 0.05
hc = const.h * const.c / const.e * 1e10
photon_energy = hc / line_wavelength
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10


def zeeman_wavelength(energy):
    field_au = 2 * energy / hartree
    wavelength_au = line_wavelength / bohr
    light_speed_au = 1 / const.fine_structure
    return (wavelength_au**2 * field_au
            / (4 * np.pi * light_speed_au) * bohr)


example_energy = 2e-6
dlam_b = zeeman_wavelength(example_energy)
direct_shift = (hc / (photon_energy - example_energy / 2)
                - hc / (photon_energy + example_energy / 2))
assert abs(dlam_b / direct_shift - 1) < 1e-6

edges = np.geomspace(1e-4, 20, 61)
depth = np.sqrt(edges[1:] * edges[:-1])
thickness = np.diff(edges)
source = 1 + 2 * depth / (1 + 0.1 * depth)
line_ratio = 8 / (1 + depth)
flow_shift = 0.02 * depth / (1 + depth)
grid = np.linspace(-0.5, 0.5, 401)
unit2 = np.eye(2)


def emergent(offsets, splitting, angle):
    """I, V and linear polarization from the layered atmosphere.

    splitting is dlam_B, either one number or one value per layer.
    The coherency matrix is carried upward with all components and
    with anomalous dispersion; no weak-field expansion is used.
    """
    splitting = np.broadcast_to(splitting, depth.shape)
    vectors = spherical_vectors(angle)
    projectors = {q: np.outer(v[:2], v[:2].conj())
                  for q, v in vectors.items()}
    coherency = np.tile(source[-1] / 2 * unit2 + 0j,
                        (len(offsets), 1, 1))
    for n in range(len(depth) - 1, -1, -1):
        matrix = np.tile(unit2 + 0j, (len(offsets), 1, 1))
        for q, _, _, x, strength in components:
            centre = flow_shift[n] - x * splitting[n]
            detuning = (centre - offsets) / doppler_width
            profile = wofz(detuning + 1j * damping)
            matrix += (line_ratio[n] * strength
                       * profile[:, None, None] * projectors[q])
        exponent = -0.5 * thickness[n] * matrix
        mean = (exponent[:, 0, 0] + exponent[:, 1, 1]) / 2
        rest = exponent - mean[:, None, None] * unit2
        root = np.sqrt(rest[:, 0, 0]**2 + rest[:, 0, 1]*rest[:, 1, 0])
        ratio = np.sinc(1j * root / np.pi)
        transfer = np.exp(mean)[:, None, None] * (
            np.cosh(root)[:, None, None] * unit2
            + ratio[:, None, None] * rest)
        thermal = source[n] / 2 * unit2
        coherency = thermal + (transfer @ (coherency - thermal)
                               @ transfer.conj().transpose(0, 2, 1))
    along = spherical_vectors(0.0)
    helicity = {h: np.einsum("i,nij,j->n", along[h][:2].conj(),
                             coherency, along[h][:2]).real
                for h in (-1, 1)}
    stokes_q = (coherency[:, 0, 0] - coherency[:, 1, 1]).real
    stokes_u = 2 * coherency[:, 0, 1].real
    return (helicity[1] + helicity[-1], helicity[-1] - helicity[1],
            np.hypot(stokes_q, stokes_u))


continuum = emergent(np.array([1e5]), 0.0, 0.0)[0][0]
intensity0 = emergent(grid, 0.0, 0.0)[0] / continuum
step = 1e-4
slope = (emergent(grid + step, 0.0, 0.0)[0]
         - emergent(grid - step, 0.0, 0.0)[0]) / (2*step*continuum)


def compare(energy, angle):
    """Peak V, peak V of the law, relative error, peak linear, fit."""
    split = zeeman_wavelength(energy)
    _, v, linear = emergent(grid, split, angle)
    v, linear = v / continuum, linear / continuum
    law = -g_eff * split * np.cos(angle) * slope
    fitted = -np.dot(v, slope) / np.dot(slope, slope)
    error = np.max(np.abs(v - law)) / np.max(np.abs(law))
    return (np.max(np.abs(v)), np.max(np.abs(law)), error,
            np.max(linear), fitted)


angle60 = np.pi / 3
full, half = compare(1e-6, angle60), compare(5e-7, angle60)
error_ratio = full[2] / half[2]
linear_ratio = full[3] / half[3]
assert full[2] < 0.03
assert 3.8 < error_ratio < 4.2
assert 3.8 < linear_ratio < 4.2

# Fitted g_eff at several angles, in a very weak field.
weak_energy = 2e-7
weak_split = zeeman_wavelength(weak_energy)
fitted_g = {}
for degrees in (0, 60, 120):
    angle = np.radians(degrees)
    fit = compare(weak_energy, angle)[4]
    fitted_g[degrees] = fit / (weak_split * np.cos(angle))
    assert abs(fitted_g[degrees] - g_eff) < 0.005


def misfit(splitting):
    """Part of V not proportional to dI/dlam, relative to V."""
    v = emergent(grid, splitting, 0.0)[1]
    scale = np.dot(v, slope) / np.dot(slope, slope)
    return np.linalg.norm(v - scale * slope) / np.linalg.norm(v)


uniform_misfit = misfit(weak_split)
gradient_misfit = misfit(weak_split * 2 * depth / (depth + 0.1))
assert uniform_misfit < 0.005
assert gradient_misfit > 10 * uniform_misfit

# Worked example and the failure of the law in stronger fields.
example = compare(example_energy, angle60)
recovered = example[4] / g_eff * hc / line_wavelength**2
true_longitudinal = example_energy * np.cos(angle60)
assert abs(recovered / true_longitudinal - 1) < 0.05
series = [(e, compare(e, angle60)) for e in
          (1e-6, 2e-6, 4e-6, 8e-6, 1.6e-5)]
assert all(a[1][2] < b[1][2] for a, b in zip(series, series[1:]))

print(f"J pairs checked by exact sums: {pair_count}")
print(f"g lower (triplet P, J=2): {g_lower:.4f}")
print(f"g upper (triplet S, J=1): {g_upper:.4f}")
print("q=+1 components: M_l, M_u, shift x, strength")
for _, ml, mu, x, strength in sigma_plus:
    print(f"  {ml:+d} {mu:+d} {x:.4f} {strength:.4f}")
print(f"plain mean of x: {np.mean([c[3] for c in sigma_plus]):.4f}")
print(f"mean of g_u and g_l: {(g_upper + g_lower) / 2:.4f}")
print(f"g_eff from formula: {g_eff:.4f}")
for jl in (0, 1, 2):
    print(f"g_eff, diagonalization, J_l={jl}: {diagonal_g[jl]:.4f}")
print(f"line wavelength: {line_wavelength:.1f} angstrom")
print(f"photon energy: {photon_energy:.5f} eV")
print(f"Doppler width parameter: {doppler_width:.3f} angstrom")
print(f"damping parameter: {damping:.3f}")
print(f"Zeeman energy mu_B B: {example_energy:.3e} eV")
print(f"dlam_B: {dlam_b:.6f} angstrom")
print(f"g_eff dlam_B: {g_eff * dlam_b:.6f} angstrom")
print(f"field angle: {np.degrees(angle60):.1f} degrees")
print(f"minimum I/I_c, zero field: {intensity0.min():.4f}")
print(f"peak |dI/dlam|/I_c: {np.abs(slope).max():.4f} per angstrom")
print(f"peak |V|/I_c, transfer: {example[0]:.5f}")
print(f"peak |V|/I_c, weak-field law: {example[1]:.5f}")
print(f"peak linear polarization/I_c: {example[3]:.6f}")
print(f"true mu_B B cos(gamma): {true_longitudinal:.4e} eV")
print(f"recovered mu_B B cos(gamma): {recovered:.4e} eV")
print(f"recovered B cos(gamma): {recovered / mu_b:.5f} T")
for degrees, value in fitted_g.items():
    print(f"fitted g_eff at {degrees} degrees: {value:.5f}")
print(f"V error ratio, field doubled: {error_ratio:.3f}")
print(f"linear pol. ratio, field doubled: {linear_ratio:.3f}")
print(f"misfit, uniform field: {uniform_misfit:.6f}")
print(f"misfit, field varying with depth: {gradient_misfit:.4f}")
print("mu_B B (eV), peak V/I_c, law peak, max error/law peak")
for energy, row in series:
    print(f"  {energy:.1e} {row[0]:.5f} {row[1]:.5f} {row[2]:.4f}")
print("all tests passed")
```

Printed output:

```
J pairs checked by exact sums: 18
g lower (triplet P, J=2): 1.5000
g upper (triplet S, J=1): 2.0000
q=+1 components: M_l, M_u, shift x, strength
  -2 -1 1.0000 0.6000
  -1 +0 1.5000 0.3000
  +0 +1 2.0000 0.1000
plain mean of x: 1.5000
mean of g_u and g_l: 1.7500
g_eff from formula: 1.2500
g_eff, diagonalization, J_l=0: 2.0000
g_eff, diagonalization, J_l=1: 1.7500
g_eff, diagonalization, J_l=2: 1.2500
line wavelength: 6000.0 angstrom
photon energy: 2.06640 eV
Doppler width parameter: 0.050 angstrom
damping parameter: 0.050
Zeeman energy mu_B B: 2.000e-06 eV
dlam_B: 0.005807 angstrom
g_eff dlam_B: 0.007259 angstrom
field angle: 60.0 degrees
minimum I/I_c, zero field: 0.4659
peak |dI/dlam|/I_c: 8.7366 per angstrom
peak |V|/I_c, transfer: 0.03116
peak |V|/I_c, weak-field law: 0.03171
peak linear polarization/I_c: 0.003467
true mu_B B cos(gamma): 1.0000e-06 eV
recovered mu_B B cos(gamma): 9.9048e-07 eV
recovered B cos(gamma): 0.01711 T
fitted g_eff at 0 degrees: 1.24990
fitted g_eff at 60 degrees: 1.24988
fitted g_eff at 120 degrees: 1.24988
V error ratio, field doubled: 3.989
linear pol. ratio, field doubled: 3.981
misfit, uniform field: 0.000117
misfit, field varying with depth: 0.0829
mu_B B (eV), peak V/I_c, law peak, max error/law peak
  1.0e-06 0.01578 0.01585 0.0051
  2.0e-06 0.03116 0.03171 0.0200
  4.0e-06 0.05928 0.06342 0.0750
  8.0e-06 0.10099 0.12684 0.2422
  1.6e-05 0.14089 0.25368 0.5547
all tests passed
```
